# Reversed Density Gradients and Indistinguishable Oxide Stacks in Born X-ray Reflectivity: a numerical check

```python
"""Reversal ambiguity of Born-approximation X-ray reflectivity.

Result under test: for real electron density rho(z), zero in vacuum and rho_s
in the substrate, rho_s - rho(L-z) has the same Born reflectivity as rho(z).
If two oxide densities add up to rho_s, exchanging their thicknesses while
keeping their order gives an indistinguishable stack in this approximation.
q: momentum transfer (1/nm); z: depth (nm); density: electrons/nm^3;
r_e: classical electron radius (nm). Widths are Gaussian standard deviations.
The independent calculation slices the profile and solves the wave equation.
Misfit means norm[q^4(R1-R2)] / norm[q^4 R1] on the stated q grid.
"""
import numpy as np
from scipy.constants import physical_constants, N_A
from scipy.optimize import least_squares
from scipy.special import erf

r_e = physical_constants["classical electron radius"][0] * 1e9
q = np.linspace(1.0, 6.0, 251)
rho_tio2, rho_ta2o5 = 1200.0, 2050.0
rho_s = 3250.0
layers = np.array([rho_tio2, rho_ta2o5])
thick_a = np.array([4.0, 7.0])
thick_b = thick_a[::-1]
width = 0.3
total_thickness = thick_a.sum()
dz = 0.02
margin = 2.0
n_slices = int(round((total_thickness + 2 * margin) / dz))
z = -margin + (np.arange(n_slices) + 0.5) * dz


def profile(thicknesses, densities, widths):
    """Density made of error-function interfaces."""
    depths = np.r_[0.0, np.cumsum(thicknesses)]
    steps = np.diff(np.r_[0.0, densities, rho_s])
    widths = np.broadcast_to(widths, steps.shape)
    result = np.zeros_like(z)
    for depth, step, sigma in zip(depths, steps, widths):
        result += 0.5 * step * (1 + erf((z - depth) / (np.sqrt(2) * sigma)))
    return result


def wave_reflectivity(density, coupling=1.0):
    """All reflections and refraction in a finely sliced profile."""
    padded = np.r_[0.0, density, rho_s]
    k = np.sqrt(q**2 / 4 - 4 * np.pi * r_e * coupling * padded[:, None] + 0j)
    fresnel = (k[:-1] - k[1:]) / (k[:-1] + k[1:])
    phase = np.exp(2j * k * dz)
    amplitude = fresnel[-1]
    for j in range(len(fresnel) - 2, -1, -1):
        returned = amplitude * phase[j + 1]
        amplitude = (fresnel[j] + returned) / (1 + fresnel[j] * returned)
    return np.abs(amplitude)**2


def born_reflectivity(thicknesses, densities, substrate=rho_s):
    """Born result from the density steps; complex density is allowed."""
    depths = np.r_[0.0, np.cumsum(thicknesses)]
    steps = np.diff(np.r_[0.0, densities, substrate])
    transform = np.exp(1j * q[:, None] * depths) @ steps
    transform = transform * np.exp(-q**2 * width**2 / 2)
    return np.abs(4 * np.pi * r_e * transform / q**2)**2


def single_reflection(thicknesses):
    """One reflection only, but with the refracted wavenumber in each layer."""
    levels = np.r_[0.0, layers, rho_s]
    k = np.sqrt(q**2 / 4 - 4 * np.pi * r_e * levels[:, None] + 0j)
    amplitude = np.zeros_like(q, dtype=complex)
    path_phase = np.zeros_like(amplitude)
    for j in range(3):
        step = (k[j] - k[j + 1]) / (k[j] + k[j + 1])
        step = step * np.exp(-2 * k[j] * k[j + 1] * width**2)
        amplitude += step * np.exp(1j * path_phase)
        if j < 2:
            path_phase += 2 * k[j + 1] * thicknesses[j]
    return np.abs(amplitude)**2


def misfit(first, second):
    return np.linalg.norm(q**4 * (first - second)) / np.linalg.norm(q**4 * first)


# General graded profile: unequal interfaces and an added density hump.
graded = profile([3.5, 7.5], [900.0, 2300.0], [0.2, 0.4, 0.35])
graded += 300 * np.exp(-((z - 3.0) / 1.2)**2)
graded_reversed = rho_s - graded[::-1]
weak = 1e-3
wave_graded = wave_reflectivity(graded, weak)
wave_reversed = wave_reflectivity(graded_reversed, weak)
general_misfit = misfit(wave_graded, wave_reversed)
assert general_misfit < 2e-3
assert np.linalg.norm(graded - graded_reversed) > 0.05 * np.linalg.norm(graded)
# Quadrature of the density derivative against the weak-scattering wave result.
derivative = np.gradient(graded, dz)
transform = np.exp(1j * q[:, None] * z) @ derivative * dz
born_graded = (4 * np.pi * r_e * weak / q**2)**2 * np.abs(transform)**2
quadrature_misfit = misfit(wave_graded, born_graded)
assert quadrature_misfit < 5e-3  # finite slices and finite-difference derivative

# The two oxide stacks.
density_a = profile(thick_a, layers, width)
density_b = profile(thick_b, layers, width)
assert np.allclose(density_b, rho_s - density_a[::-1], atol=1e-5)
born_a = born_reflectivity(thick_a, layers)
born_b = born_reflectivity(thick_b, layers)
born_misfit = misfit(born_a, born_b)
assert born_misfit < 1e-12
weak_a = wave_reflectivity(density_a, weak)
weak_b = wave_reflectivity(density_b, weak)
assert misfit(weak_a, weak_b) < 2e-3
assert misfit(weak_a, weak**2 * born_a) < 5e-3

# Cosine formula tested against the weak-scattering wave solution.
s1, s2, s3 = np.diff(np.r_[0.0, layers, rho_s])
d1, d2 = thick_a
cosine_sum = (s1**2 + s2**2 + s3**2 + 2*s1*s2*np.cos(q*d1)
              + 2*s2*s3*np.cos(q*d2) + 2*s1*s3*np.cos(q*(d1+d2)))
cosine_r = (4*np.pi*r_e*weak/q**2)**2 * np.exp(-q**2*width**2) * cosine_sum
assert misfit(weak_a, cosine_r) < 5e-3

# Reversing layer order without taking complements must change the signal.
wrong_reversal = born_reflectivity(thick_a[::-1], layers[::-1])
wrong_misfit = misfit(born_a, wrong_reversal)
assert wrong_misfit > 0.1
thickness_misfit = misfit(born_a, born_reflectivity(thick_a + [0.1, 0], layers))

# Full-wave difference and its first-order dependence on scattering strength.
wave_a = wave_reflectivity(density_a)
wave_b = wave_reflectivity(density_b)
wave_misfit = misfit(wave_a, wave_b)
small_differences = [misfit(wave_reflectivity(density_a, c),
                            wave_reflectivity(density_b, c)) for c in (0.02, 0.01)]
difference_ratio = small_differences[0] / small_differences[1]
assert abs(difference_ratio - 2) < 0.1
single_a, single_b = single_reflection(thick_a), single_reflection(thick_b)
refraction_misfit = misfit(single_a, single_b)
assert abs(refraction_misfit / wave_misfit - 1) < 0.15

# Refit the swapped solution to the full-wave curve of stack A.
signal_a = q**4 * wave_a
signal_norm = np.linalg.norm(signal_a)


def fit_residual(parameters):
    top, bottom, scale = parameters
    model = wave_reflectivity(profile([top, bottom], layers, width))
    return (signal_a - scale * q**4 * model) / signal_norm


fit = least_squares(fit_residual, [*thick_b, 1.0], method="lm",
                    ftol=1e-10, xtol=1e-10, gtol=1e-12)
refit_misfit = np.linalg.norm(fit.fun)
assert fit.success
assert fit.x[0] > fit.x[1]  # still on the wrong, thickness-swapped branch
assert refit_misfit < wave_misfit

# Rough optical inputs near 8 keV: beta/delta and dispersion per Ta atom.
absorption_ratio = np.array([0.05, 0.06])
substrate_ratio = 0.08
complex_layers = layers * (1 - 1j * absorption_ratio)
complex_substrate = rho_s * (1 - 1j * substrate_ratio)
absorption_misfit = misfit(
    born_reflectivity(thick_a, complex_layers, complex_substrate),
    born_reflectivity(thick_b, complex_layers, complex_substrate))
dispersion_per_ta = -5.0
electrons_ta2o5 = 2 * 73 + 5 * 8
effective_ta2o5 = rho_ta2o5 * (1 + 2 * dispersion_per_ta / electrons_ta2o5)
detuned_layers = np.array([rho_tio2, effective_ta2o5])
dispersion_misfit = misfit(born_reflectivity(thick_a, detuned_layers),
                           born_reflectivity(thick_b, detuned_layers))
detuned_partner = rho_s - detuned_layers[::-1]
assert misfit(born_reflectivity(thick_a, detuned_layers),
              born_reflectivity(thick_b, detuned_partner)) < 1e-12


def mass_density(electron_density, molar_mass, electrons):
    return electron_density * 1e21 * molar_mass / (N_A * electrons)


def electron_density(grams_per_cm3, molar_mass, electrons):
    return grams_per_cm3 * N_A * electrons / molar_mass * 1e-21


mass_tio2 = mass_density(rho_tio2, 47.867 + 2 * 15.999, 38)
mass_ta2o5 = mass_density(rho_ta2o5, 2 * 180.948 + 5 * 15.999, electrons_ta2o5)
mass_ru = mass_density(rho_s, 101.07, 44)
ta_per_area = 2 * rho_ta2o5 / electrons_ta2o5 * np.array([thick_a[1], thick_b[1]])
rho_si = electron_density(2.33, 28.085, 14)
rho_sio2 = electron_density(2.2, 28.085 + 2 * 15.999, 30)
rho_hfo2 = electron_density(9.7, 178.49 + 2 * 15.999, 88)
assert rho_si - rho_hfo2 < 0 < rho_si - rho_sio2

print(f"classical electron radius: {r_e:.6e} nm")
print(f"density TiO2: {rho_tio2:.0f} electrons/nm^3; {mass_tio2:.2f} g/cm^3")
print(f"density Ta2O5: {rho_ta2o5:.0f} electrons/nm^3; {mass_ta2o5:.2f} g/cm^3")
print(f"density Ru: {rho_s:.0f} electrons/nm^3; {mass_ru:.2f} g/cm^3")
print(f"stack A TiO2, Ta2O5 thickness: {thick_a[0]:.1f}, {thick_a[1]:.1f} nm")
print(f"stack B TiO2, Ta2O5 thickness: {thick_b[0]:.1f}, {thick_b[1]:.1f} nm")
print(f"interface width: {width:.2f} nm")
print(f"density steps s1, s2, s3: {s1:.0f}, {s2:.0f}, {s3:.0f} electrons/nm^3")
print(f"q range: {q[0]:.1f} to {q[-1]:.1f} 1/nm; points: {len(q)}")
print(f"Ru critical q: {np.sqrt(16*np.pi*r_e*rho_s):.3f} 1/nm")
for target in (1.0, 2.0, 3.0, 4.0):
    i = np.argmin(abs(q - target))
    print(f"q={q[i]:.1f} 1/nm, Born R: A {born_a[i]:.4e}, B {born_b[i]:.4e}")
    print(f"q={q[i]:.1f} 1/nm, wave R: A {wave_a[i]:.4e}, B {wave_b[i]:.4e}")
print(f"Born misfit A/B: {born_misfit:.1e} (dimensionless)")
print(f"graded-profile reversal, scattering strength: {weak:.1e}")
print(f"graded-profile wave misfit: {general_misfit:.2e} (dimensionless)")
print(f"graded-profile quadrature misfit: {quadrature_misfit:.2e} (dimensionless)")
print(f"order reversed without complements, misfit: {100*wrong_misfit:.1f} %")
print(f"top layer of A thicker by 0.1 nm, misfit: {100*thickness_misfit:.1f} %")
print(f"full-wave misfit A/B: {100*wave_misfit:.1f} %")
print(f"single-reflection refraction misfit A/B: {100*refraction_misfit:.1f} %")
print(f"misfit ratio on doubling weak scattering: {difference_ratio:.3f}")
print(f"refitted B thicknesses: {fit.x[0]:.3f}, {fit.x[1]:.3f} nm")
print(f"refitted intensity scale: {fit.x[2]:.4f} (dimensionless)")
print(f"full-wave misfit after refit: {100*refit_misfit:.1f} %")
print(f"rough beta/delta TiO2, Ta2O5, Ru: {absorption_ratio[0]:.2f}, "
      f"{absorption_ratio[1]:.2f}, {substrate_ratio:.2f}")
print(f"absorption misfit in Born model: {100*absorption_misfit:.1f} %")
print(f"rough dispersion correction: {dispersion_per_ta:.0f} electrons per Ta")
print(f"effective Ta2O5 density: {effective_ta2o5:.0f} electrons/nm^3")
print(f"dispersion misfit, thickness swap: {100*dispersion_misfit:.1f} %")
print(f"detuned partner densities, top and bottom: {detuned_partner[0]:.0f}, "
      f"{detuned_partner[1]:.0f} electrons/nm^3")
print(f"Ta per area: A {ta_per_area[0]:.1f}, B {ta_per_area[1]:.1f} atoms/nm^2")
print(f"rough Si, SiO2, HfO2 densities: {rho_si:.0f}, {rho_sio2:.0f}, "
      f"{rho_hfo2:.0f} electrons/nm^3")
print(f"complement on Si of SiO2: {rho_si-rho_sio2:.0f} electrons/nm^3")
print(f"complement on Si of HfO2: {rho_si-rho_hfo2:.0f} electrons/nm^3")
print("no test failed")
```

It prints:

```
classical electron radius: 2.817940e-06 nm
density TiO2: 1200 electrons/nm^3; 4.19 g/cm^3
density Ta2O5: 2050 electrons/nm^3; 8.09 g/cm^3
density Ru: 3250 electrons/nm^3; 12.40 g/cm^3
stack A TiO2, Ta2O5 thickness: 4.0, 7.0 nm
stack B TiO2, Ta2O5 thickness: 7.0, 4.0 nm
interface width: 0.30 nm
density steps s1, s2, s3: 1200, 850, 1200 electrons/nm^3
q range: 1.0 to 6.0 1/nm; points: 251
Ru critical q: 0.678 1/nm
q=1.0 1/nm, Born R: A 4.3776e-03, B 4.3776e-03
q=1.0 1/nm, wave R: A 3.6488e-03, B 6.7940e-04
q=2.0 1/nm, Born R: A 3.8534e-05, B 3.8534e-05
q=2.0 1/nm, wave R: A 1.7151e-04, B 1.4863e-04
q=3.0 1/nm, Born R: A 2.8707e-05, B 2.8707e-05
q=3.0 1/nm, wave R: A 4.3643e-05, B 4.0349e-05
q=4.0 1/nm, Born R: A 2.9764e-06, B 2.9764e-06
q=4.0 1/nm, wave R: A 3.1463e-06, B 3.0402e-06
Born misfit A/B: 5.8e-16 (dimensionless)
graded-profile reversal, scattering strength: 1.0e-03
graded-profile wave misfit: 2.04e-04 (dimensionless)
graded-profile quadrature misfit: 8.67e-04 (dimensionless)
order reversed without complements, misfit: 174.7 %
top layer of A thicker by 0.1 nm, misfit: 11.1 %
full-wave misfit A/B: 17.9 %
single-reflection refraction misfit A/B: 17.9 %
misfit ratio on doubling weak scattering: 2.005
refitted B thicknesses: 6.869, 4.113 nm
refitted intensity scale: 1.0326 (dimensionless)
full-wave misfit after refit: 14.2 %
rough beta/delta TiO2, Ta2O5, Ru: 0.05, 0.06, 0.08
absorption misfit in Born model: 0.8 %
rough dispersion correction: -5 electrons per Ta
effective Ta2O5 density: 1940 electrons/nm^3
dispersion misfit, thickness swap: 3.2 %
detuned partner densities, top and bottom: 1310, 2050 electrons/nm^3
Ta per area: A 154.3, B 88.2 atoms/nm^2
rough Si, SiO2, HfO2 densities: 699, 662, 2442 electrons/nm^3
complement on Si of SiO2: 38 electrons/nm^3
complement on Si of HfO2: -1743 electrons/nm^3
no test failed
```
